# Midgap States and Gapless Linear Dispersion at a Dirac Mass Wall: verification in Python

```python
# RESULT UNDER TEST
# A Dirac mass m(z) running from -M1 (left) to +M2 (right) binds two midgap
# states with in-plane dispersion E = +-A|k|, where A = hbar*v.
# H = A(ax kx + ay ky) - i A az d/dz + b m(z) + V(z),
# a_i = tau_x sigma_i, b = tau_z. Energies in eV, lengths in nm, k in 1/nm.
# If V = E0 + g*m with |g|<1, the slope is A*sqrt(1-g^2).
# The smooth wall is diagonalized on a ring holding two distant opposite walls;
# sharp steps are solved by matching decaying spinors.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh, schur
from scipy.optimize import minimize_scalar

# ---------- inputs (rough values, narrow-gap IV-VI regime) ----------
velocity = 5.0e5
A = const.hbar * velocity / const.e * 1e9
M1, M2, width = 0.10, 0.15, 1.5
k_test = 0.20
lattice = 0.6

# ---------- Dirac matrices ----------
s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)
alpha = [np.kron(sx, s) for s in (sx, sy, sz)]
beta = np.kron(sz, s0)
spin_z = np.kron(s0, sz)
one4 = np.eye(4)
Gamma = 1j * beta @ alpha[2]
assert np.allclose(Gamma @ Gamma, one4)
for matrix in (alpha[0], alpha[1], spin_z):
    assert np.allclose(Gamma @ matrix, matrix @ Gamma)
for matrix in (alpha[2], beta):
    assert np.allclose(Gamma @ matrix, -matrix @ Gamma)

# Projection on the two bound spinors, Gamma = -1
tau_plus = np.array([1, 1j]) / np.sqrt(2)
tau_minus = np.array([1, -1j]) / np.sqrt(2)
basis = np.column_stack([np.kron(tau_plus, [1, 0]),
                         np.kron(tau_minus, [0, 1])])
assert np.allclose(Gamma @ basis, -basis)
for full, reduced in ((alpha[0], sy), (alpha[1], -sx), (spin_z, sz)):
    assert np.allclose(basis.conj().T @ full @ basis, reduced)


# ---------- full Hamiltonian on a ring ----------
class Ring:
    def __init__(self, length, points):
        assert points % 2 == 1      # an odd number avoids a false zero mode
        self.step = length / points
        self.z = -length / 2 + (np.arange(points) + 0.5) * self.step
        half = points // 2
        q = 2 * np.pi * np.arange(-half, half + 1) / length
        waves = np.exp(1j * np.outer(self.z, q)) / np.sqrt(points)
        self.p = (waves * q) @ waves.conj().T
        self.p2 = (waves * q**2) @ waves.conj().T
        self.one = np.eye(points)

    def slab_mass(self, inside, outside, thickness, w):
        """Mass 'inside' in the slab and 'outside' elsewhere."""
        shape = 0.5 * (np.tanh((self.z + thickness / 2) / w)
                       - np.tanh((self.z - thickness / 2) / w))
        return outside + (inside - outside) * shape

    def hamiltonian(self, mass, kx=0.0, ky=0.0, potential=None,
                    W=None, exchange=0.0, remote=0.0):
        W = A * np.eye(3) if W is None else W
        a = [sum(W[i, j] * alpha[i] for i in range(3)) for j in range(3)]
        local = kx * a[0] + ky * a[1] + exchange * spin_z
        H = np.kron(self.p, a[2]) + np.kron(self.one, local)
        H += np.kron(np.diag(mass), beta)
        if potential is not None:
            H += np.kron(np.diag(potential), one4)
        if remote:
            k2 = kx**2 + ky**2
            H += remote * np.kron(self.p2 + k2 * self.one, one4)
        return H

    def levels(self, mass, count=4, **options):
        """The 'count' levels nearest zero, in rising order."""
        E = eigvalsh(self.hamiltonian(mass, **options))
        return np.sort(E[np.argsort(abs(E))[:count]])


ring = Ring(80.0, 161)
slab = 45.0
mass = ring.slab_mass(-M1, M2, slab, width)

# ---------- bound-state profile of one wall, from the formula ----------
u = np.linspace(-70, 70, 28001)
du = u[1] - u[0]


def raw_density(x):
    return (np.exp(-(M2 - M1) * x / A)
            * np.cosh(x / width) ** (-(M1 + M2) * width / A))


norm = np.sum(raw_density(u)) * du


def density(x):
    return raw_density(x) / norm


wall_mass = (M2 - M1) / 2 + (M1 + M2) / 2 * np.tanh(u / width)
peak = u[np.argmax(density(u))]
inverted_share = quad(density, -70, 0, limit=200)[0]
mean_p2 = np.sum((wall_mass / A) ** 2 * density(u)) * du

# Midgap energy, density, and absence of further bound states
E_all, vectors = eigh(ring.hamiltonian(mass))
order = np.argsort(abs(E_all))
zero_error = max(abs(E_all[order[:4]]))
next_level = abs(E_all[order[4]])
assert zero_error < 1e-5
assert next_level > M1 - 1e-5
components = vectors[:, order[:4]].reshape(len(ring.z), 4, 4)
numeric_density = np.sum(abs(components) ** 2, axis=(1, 2)) / (2 * ring.step)
right_half = ring.z > 0
density_error = np.max(abs(numeric_density[right_half]
                           - density(ring.z[right_half] - slab / 2)))
assert density_error < 1e-4
wall_slope = (M1 + M2) / (2 * width) / np.cosh(u / width) ** 2
partner_min = np.min(wall_mass**2 + A * wall_slope)
assert partner_min > M1**2 - 1e-9

# Linear dispersion, several sizes and directions of k
dispersion = []
for k, angle in ((0.05, 0.0), (0.10, 0.7), (k_test, 1.9), (0.40, 2.6)):
    E = ring.levels(mass, kx=k * np.cos(angle), ky=k * np.sin(angle))
    assert np.allclose(E, [-A * k, -A * k, A * k, A * k], atol=1e-5)
    dispersion.append((k, E[-1], A * k))

# Control: no sign change, no midgap state
same_sign = min(abs(ring.levels(ring.slab_mass(M1, M2, slab, width))))
assert same_sign > M1 - 1e-5

# Wide symmetric wall: first massive pair
M_wide, w_wide = 0.125, 6.0
wide_ring = Ring(120.0, 161)
wide_mass = wide_ring.slab_mass(-M_wide, M_wide, 60.0, w_wide)
wide_numeric = np.sort(abs(wide_ring.levels(wide_mass, count=8)))[4]
wide_formula = np.sqrt(2 * M_wide * A / w_wide - (A / w_wide) ** 2)
assert abs(wide_numeric - wide_formula) < 2e-4


# ---------- band offset at a sharp step: spinor matching ----------
def mismatch(E, k, VL, VR):
    """Zero when decaying solutions on the two sides share a spinor."""
    sides = []
    for m, V, half_plane in ((-M1, VL, 'rhp'), (M2, VR, 'lhp')):
        T = 1j / A * alpha[2] @ ((E - V) * one4 - m * beta - A * k * alpha[0])
        _, Z, number = schur(T, output='complex', sort=half_plane)
        assert number == 2
        sides.append(Z[:, :2])
    return np.linalg.svd(np.hstack(sides), compute_uv=False)[-1]


def search(k, VL, VR, low=None):
    edge_L, edge_R = np.hypot(M1, A * k), np.hypot(M2, A * k)
    bottom = max(VL - edge_L, VR - edge_R) + 1e-6
    bottom = bottom if low is None else max(bottom, low)
    top = min(VL + edge_L, VR + edge_R) - 1e-6
    grid = np.linspace(bottom, top, 241)
    best = int(np.argmin([mismatch(E, k, VL, VR) for E in grid]))
    bounds = (grid[max(best - 1, 0)], grid[min(best + 1, 240)])
    fit = minimize_scalar(mismatch, bounds=bounds, args=(k, VL, VR),
                          method='bounded', options={'xatol': 1e-10})
    return fit.x, fit.fun


offset = 0.06
gamma = offset / (M1 + M2)
slope_factor = np.sqrt(1 - gamma**2)
E0 = M1 * offset / (M1 + M2)
E0_numeric, residue = search(0.0, 0.0, offset)
assert residue < 1e-6 and abs(E0_numeric - E0) < 1e-6
E_offset = E0 + slope_factor * A * k_test
E_offset_numeric, residue = search(k_test, 0.0, offset, low=E0)
assert residue < 1e-6 and abs(E_offset_numeric - E_offset) < 1e-6
k_end = slope_factor * M1 / (gamma * A)
# The same law for a smooth wall with V = gamma*m
E = ring.levels(mass, kx=k_test, potential=gamma * mass)
assert np.allclose(abs(E), slope_factor * A * k_test, atol=2e-5)
# End of the upper branch, tested where the offset is large
big = 0.20
g_big = big / (M1 + M2)
c_big = np.sqrt(1 - g_big**2)
E0_big = M1 * big / (M1 + M2)
k_end_big = c_big * M1 / (g_big * A)
E_in, res_in = search(0.8 * k_end_big, 0.0, big, low=E0_big)
_, res_out = search(1.5 * k_end_big, 0.0, big, low=E0_big)
assert res_in < 1e-6 and res_out > 1e-3
assert abs(E_in - E0_big - c_big * A * 0.8 * k_end_big) < 1e-6

# ---------- local band bending at one of the two walls ----------
bend, bend_width = 0.02, 3.0
bump = bend * np.exp(-((ring.z - slab / 2) / bend_width) ** 2)
shift_first = np.sum(bend * np.exp(-(u / bend_width) ** 2) * density(u)) * du
E = ring.levels(mass, potential=bump)
bend_shift, bend_split = (E[2] + E[3]) / 2, E[3] - E[2]
assert bend_split < 1e-7
assert abs(bend_shift / shift_first - 1) < 0.05
small_k = 0.01
E = ring.levels(mass, kx=small_k, potential=bump)
bend_slope = (E[3] - E[2]) / (2 * small_k * A)
assert 0 < bend_slope < 1 + 1e-4

# ---------- exchange along the normal opens a gap ----------
exchange = 0.01
E = ring.levels(mass, kx=0.05, exchange=exchange)
assert np.allclose(abs(E), np.hypot(A * 0.05, exchange), atol=1e-5)
exchange_gap = 2 * min(abs(ring.levels(mass, exchange=exchange)))
assert abs(exchange_gap - 2 * exchange) < 2e-5

# ---------- remote-band curvature D(k^2 + pz^2) ----------
D = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
remote_first = D * (k_test**2 + mean_p2)
remote_numeric = np.mean(ring.levels(mass, kx=k_test, remote=D))
assert abs(remote_numeric / remote_first - 1) < 0.05

# ---------- tilted anisotropic valley ----------
ratio, cos_tilt = 0.5, 1 / 3
sin_tilt = np.sqrt(1 - cos_tilt**2)
axis = np.array([sin_tilt, 0, cos_tilt])
W = A * (np.eye(3) + (ratio - 1) * np.outer(axis, axis))
tilt_slope = A * ratio / np.sqrt(sin_tilt**2 + (ratio * cos_tilt) ** 2)
E = ring.levels(mass, kx=k_test, W=W)
assert np.allclose(abs(E), tilt_slope * k_test, atol=2e-5)
E = ring.levels(mass, ky=k_test, W=W)
assert np.allclose(abs(E), A * k_test, atol=2e-5)

# ---------- hybridization across an inverted film ----------
film = 15.0
film_formula = A * density(-film / 2)
film_numeric = max(ring.levels(ring.slab_mass(-M1, M2, film, width)))
assert abs(film_numeric / film_formula - 1) < 0.02

# ---------- thermal electrons, one valley, Fermi level at midgap ----------
thermal = []
for T in (77.0, 300.0):
    kT = const.k * T / const.e
    k_max = 40 * kT / A + 5 * np.sqrt(M1 * kT) / A
    sheet = quad(lambda k: k / (2 * np.pi) / (np.exp(A * k / kT) + 1),
                 0, k_max, limit=200)[0]
    assert abs(sheet / (np.pi / 24 * (kT / A) ** 2) - 1) < 1e-6
    bulk = quad(lambda k: k**2 / np.pi**2
                / (np.exp(np.hypot(M1, A * k) / kT) + 1),
                0, k_max, epsabs=0, epsrel=1e-9, limit=200)[0]
    thermal.append((T, kT, sheet * 1e14, bulk * 1e21, sheet / bulk))

field_scale = M1**2 / A * 10     # 1 V/nm = 10 MV/cm

# ---------- output ----------
print(f"velocity v = {velocity:.2e} m/s")
print(f"A = hbar v = {A:.4f} eV nm")
print(f"half gaps M1, M2 = {M1:.3f}, {M2:.3f} eV")
print(f"wall width w = {width:.2f} nm")
print(f"amplitude decay lengths left, right = {A/M1:.3f}, {A/M2:.3f} nm")
print(f"density peak position = {peak:.3f} nm")
print(f"peak density = {density(peak):.4f} 1/nm")
print(f"share at z<0 = {inverted_share:.4f}")
print(f"largest |E| of midgap states, k=0 = {zero_error:.1e} eV")
print(f"largest density error = {density_error:.1e} 1/nm")
print(f"next level on ring, k=0 = {next_level:.4f} eV")
print(f"partner potential minimum = {partner_min:.5f} eV^2")
for k, numeric, formula in dispersion:
    print(f"k={k:.2f} 1/nm: E numeric {numeric:.6f}, A k {formula:.6f} eV")
print(f"equal-sign masses: lowest |E| = {same_sign:.4f} eV")
print(f"wide wall: M = {M_wide:.3f} eV, w = {w_wide:.1f} nm")
print(f"wide wall M w/A = {M_wide*w_wide/A:.3f}")
print(f"wide wall E1 numeric, formula = {wide_numeric:.5f}, "
      f"{wide_formula:.5f} eV")
print(f"offset VR-VL = {offset:.3f} eV (VL=0), gamma = {gamma:.3f}")
print(f"offset crossing numeric, formula = {E0_numeric:.5f}, {E0:.5f} eV")
print(f"offset slope factor = {slope_factor:.4f}")
print(f"offset E at k={k_test:.2f} 1/nm: numeric {E_offset_numeric:.5f}, "
      f"formula {E_offset:.5f} eV")
print(f"offset upper-branch end k = {k_end:.3f} 1/nm")
print(f"large offset {big:.2f} eV: branch end k = {k_end_big:.3f} 1/nm")
print(f"band bending height, range = {bend:.3f} eV, {bend_width:.1f} nm")
print(f"bending shift numeric, first order = {bend_shift*1e3:.3f}, "
      f"{shift_first*1e3:.3f} meV")
print(f"bending: pair splitting at k=0 = {bend_split:.1e} eV")
print(f"bending: slope/A near crossing = {bend_slope:.4f}")
print(f"exchange Delta = {exchange*1e3:.1f} meV, "
      f"gap = {exchange_gap*1e3:.3f} meV")
print(f"remote-band D = {D:.5f} eV nm^2")
print(f"remote shift at k={k_test:.2f} 1/nm: numeric "
      f"{remote_numeric*1e3:.3f}, first order {remote_first*1e3:.3f} meV")
print(f"of which k-dependent part D k^2 = {D*k_test**2*1e3:.3f} meV")
print(f"valley velocity ratio = {ratio:.2f}, "
      f"tilt = {np.degrees(np.arccos(cos_tilt)):.2f} deg")
print(f"tilted-valley slopes = {tilt_slope:.4f}, {A:.4f} eV nm")
print(f"film thickness = {film:.1f} nm")
print(f"film level numeric, formula = {film_numeric*1e3:.4f}, "
      f"{film_formula*1e3:.4f} meV")
print(f"film hybridization gap = {2*film_numeric*1e3:.3f} meV")
for T, kT, sheet, bulk, equal in thermal:
    print(f"T={T:.0f} K: kT = {kT*1e3:.2f} meV")
    print(f"  interface electrons = {sheet:.3e} 1/cm^2 per valley")
    print(f"  inverted-bulk electrons = {bulk:.3e} 1/cm^3 per valley")
    print(f"  bulk thickness with equal count = {equal:.3e} nm")
print(f"field scale M1^2/(eA) = {field_scale:.3f} MV/cm")
print(f"rough lattice constant = {lattice:.1f} nm")
print(f"shorter decay length/lattice constant = {A/M2/lattice:.2f}")
print("no test failed")
```

It prints:

```
velocity v = 5.00e+05 m/s
A = hbar v = 0.3291 eV nm
half gaps M1, M2 = 0.100, 0.150 eV
wall width w = 1.50 nm
amplitude decay lengths left, right = 3.291, 2.194 nm
density peak position = -0.305 nm
peak density = 0.2253 1/nm
share at z<0 = 0.6189
largest |E| of midgap states, k=0 = 1.7e-07 eV
largest density error = 4.1e-07 1/nm
next level on ring, k=0 = 0.1028 eV
partner potential minimum = 0.01000 eV^2
k=0.05 1/nm: E numeric 0.016455, A k 0.016455 eV
k=0.10 1/nm: E numeric 0.032911, A k 0.032911 eV
k=0.20 1/nm: E numeric 0.065821, A k 0.065821 eV
k=0.40 1/nm: E numeric 0.131642, A k 0.131642 eV
equal-sign masses: lowest |E| = 0.1020 eV
wide wall: M = 0.125 eV, w = 6.0 nm
wide wall M w/A = 2.279
wide wall E1 numeric, formula = 0.10346, 0.10346 eV
offset VR-VL = 0.060 eV (VL=0), gamma = 0.240
offset crossing numeric, formula = 0.02400, 0.02400 eV
offset slope factor = 0.9708
offset E at k=0.20 1/nm: numeric 0.08790, formula 0.08790 eV
offset upper-branch end k = 1.229 1/nm
large offset 0.20 eV: branch end k = 0.228 1/nm
band bending height, range = 0.020 eV, 3.0 nm
bending shift numeric, first order = 14.351, 14.359 meV
bending: pair splitting at k=0 = 3.6e-15 eV
bending: slope/A near crossing = 0.9976
exchange Delta = 10.0 meV, gap = 20.000 meV
remote-band D = 0.03810 eV nm^2
remote shift at k=0.20 1/nm: numeric 3.997, first order 3.990 meV
of which k-dependent part D k^2 = 1.524 meV
valley velocity ratio = 0.50, tilt = 70.53 deg
tilted-valley slopes = 0.1719, 0.3291 eV nm
film thickness = 15.0 nm
film level numeric, formula = 1.6751, 1.6741 meV
film hybridization gap = 3.350 meV
T=77 K: kT = 6.64 meV
  interface electrons = 5.321e+09 1/cm^2 per valley
  inverted-bulk electrons = 1.957e+10 1/cm^3 per valley
  bulk thickness with equal count = 2.718e+06 nm
T=300 K: kT = 25.85 meV
  interface electrons = 8.077e+10 1/cm^2 per valley
  inverted-bulk electrons = 1.493e+16 1/cm^3 per valley
  bulk thickness with equal count = 5.409e+01 nm
field scale M1^2/(eA) = 0.304 MV/cm
rough lattice constant = 0.6 nm
shorter decay length/lattice constant = 3.66
no test failed
```
